# Noise figure of an optical amplifier behind a lossy input coupler

## Problem

A semiconductor optical amplifier receives light from a photonic chip through a coupler that loses 2 dB. The amplifier has spontaneous-emission factor \(n=1.5\) and power gain \(G=100\), counted from just inside its input facet to just inside its output facet. Find the noise figure of coupler and amplifier together, referred to the light before the coupler.

The noise figure is the noise factor \(F\) in decibels, where

\[
F=\frac{\mathrm{SNR_{in}}}{\mathrm{SNR_{out}}},\qquad
\mathrm{SNR}=\frac{(\text{mean signal photon number})^2}{\text{variance of the photon number}} .
\]

Both ratios are those seen by an ideal detector that counts every photon. The input is coherent light, whose photon counts follow Poisson statistics. The signal is bright, so the noise kept at the output is the part proportional to the signal. The gain is linear, the facets do not reflect, and nothing is lost behind the amplifier.

The factor \(n\) compares emission with net gain. If \(a\) is the rate of stimulated emission per photon and \(b\) the rate at which a photon is lost by any process, then

\[
n=\frac{a}{a-b},\qquad a>b .
\]

Without loss (\(b=0\)) it equals 1. Waveguide loss is thus included in \(n\); the case in which it is not is treated near the end.

## First estimate by scaling

Let \(N\) be the mean number of photons before the coupler in the observed mode, and \(T\) the coupler transmission:

\[
T=10^{-2/10}=0.631 .
\]

The amplifier receives \(TN\) photons and delivers a signal \(S=GTN\). At high gain it also adds roughly \(nG\) photons of amplified spontaneous emission to the same mode.

These photons disturb the signal mainly by interference. Take a signal field of amplitude \(\sqrt S\) and a random field with mean square \(nG\). Half of that mean square, \(nG/2\), lies in the component \(x\) in phase with the signal. The intensity is \((\sqrt S+x)^2\approx S+2\sqrt S\,x\), so its variance is

\[
4S\,\langle x^2\rangle=4S\,\frac{nG}{2}=2SnG .
\]

Hence

\[
\mathrm{SNR_{out}}\approx\frac{S^2}{2SnG}=\frac{S}{2nG}=\frac{TN}{2n}.
\]

The Poisson input has variance \(N\), so \(\mathrm{SNR_{in}}=N^2/N=N\), and

\[
F\approx\frac{2n}{T}=\frac{3}{0.631}=4.75,
\]

which is 6.77 dB. The gain has dropped out, because signal and added noise are amplified alike. The estimate leaves out the shot noise of the output and the difference between \(G\) and \(G-1\) in the emitted photon number.

## Exact solution of the photon-number model

### The coupler

Each photon passes the coupler independently with probability \(T\). The probability that \(k\) photons emerge is a sum over the number \(k+j\) that arrived:

\[
P(k)=\sum_{j=0}^{\infty}e^{-N}\frac{N^{k+j}}{(k+j)!}\,
\frac{(k+j)!}{k!\,j!}\,T^k(1-T)^j .
\]

The factorials \((k+j)!\) cancel, and the remaining sum over \(j\) is an exponential series:

\[
P(k)=e^{-N}\frac{(TN)^k}{k!}\,e^{(1-T)N}=e^{-TN}\frac{(TN)^k}{k!}.
\]

The light is still Poissonian, with mean and variance \(M_0=TN\). The signal-to-noise ratio has fallen from \(N\) to \(TN\), so the coupler alone has noise factor \(1/T\).

### Moment equations of the amplifier

Let \(m\) be the number of photons in the mode at position \(z\). Stimulated and spontaneous emission together raise \(m\) by one at the rate \(a(m+1)\); loss lowers it by one at the rate \(bm\). Rates are per unit length. The mean of any function \(f(m)\) therefore obeys

\[
\frac{d\langle f\rangle}{dz}=\big\langle a(m+1)[f(m+1)-f(m)]+bm[f(m-1)-f(m)]\big\rangle .
\]

For \(f=m\) the brackets are \(+1\) and \(-1\). With \(M=\langle m\rangle\),

\[
\frac{dM}{dz}=(a-b)M+a .
\]

For \(f=m^2\) the brackets are \(2m+1\) and \(-2m+1\), so

\[
\begin{aligned}
\frac{d\langle m^2\rangle}{dz}
&=a\langle 2m^2+3m+1\rangle+b\langle -2m^2+m\rangle\\
&=2(a-b)\langle m^2\rangle+(3a+b)M+a .
\end{aligned}
\]

The variance is \(V=\langle m^2\rangle-M^2\). Subtracting \(2M\,dM/dz=2(a-b)M^2+2aM\) gives

\[
\frac{dV}{dz}=2(a-b)V+(a+b)M+a .
\]

### Solution

Write \(g=a-b\). The definition of \(n\) gives \(a=ng\), \(b=(n-1)g\) and \(a+b=(2n-1)g\). Use the gain accumulated so far, \(x=e^{gz}\), as the variable; then \(d/dz=gx\,d/dx\), and \(x\) runs from 1 to \(G\).

The equation for the mean becomes \(x\,dM/dx=M+n\). Thus \(M+n\) is proportional to \(x\), and with \(M(1)=M_0\)

\[
M=M_0x+n(x-1).
\]

At the output the second term is the number of emitted photons in the mode,

\[
A=n(G-1)=1.5\times 99=148.5 .
\]

The equation for the variance becomes \(x\,dV/dx=2V+(2n-1)M+n\). Setting \(V=x^2W\) removes the term \(2V\) and leaves

\[
x^3\frac{dW}{dx}=(2n-1)\big[(M_0+n)x-n\big]+n .
\]

The constant terms combine to \(n-n(2n-1)=-2n(n-1)\). Dividing by \(x^3\),

\[
\frac{dW}{dx}=\frac{(2n-1)(M_0+n)}{x^2}-\frac{2n(n-1)}{x^3}.
\]

Integrate from 1 to \(G\), starting from the Poisson value \(W(1)=M_0\), and multiply by \(G^2\):

\[
V=G^2M_0+(2n-1)(M_0+n)G(G-1)-n(n-1)(G^2-1).
\]

The terms with \(M_0\) are

\[
GM_0\big[G+(2n-1)(G-1)\big]=GM_0\big[1+2n(G-1)\big]=GM_0(1+2A),
\]

where \(G=1+(G-1)\) was used. The terms without \(M_0\) are

\[
n(G-1)\big[(2n-1)G-(n-1)(G+1)\big]=n(G-1)\big[n(G-1)+1\big]=A(A+1).
\]

With \(M_0=TN\),

\[
V=GTN+2A\,GTN+A(A+1).
\]

The first term is the shot noise of the amplified signal. The second is the beating of signal and spontaneous emission found in the estimate, now with \(A\) in place of \(nG\). The third is present without any signal.

### Noise figure

For a bright signal the third term is dropped. In a single mode this requires \(TN\) to be much larger than \(A(A+1)/[G(1+2A)]\), about 0.75 photon here. Then

\[
\mathrm{SNR_{out}}=\frac{(GTN)^2}{GTN(1+2A)}=\frac{GTN}{1+2A},
\]

and, since \(\mathrm{SNR_{in}}=N\),

\[
F=\frac{1+2n(G-1)}{GT}.
\]

The numbers give

\[
F=\frac{1+2\times148.5}{100\times0.631}=\frac{298}{63.1}=4.72,\qquad
10\log_{10}F=6.74\ \mathrm{dB}.
\]

The total noise figure is about 6.7 dB. The amplifier alone, with \(T=1\), has \(F_{\rm amp}=298/100=2.98\), or 4.74 dB. Since \(F=F_{\rm amp}/T\), the coupling loss in decibels adds directly: \(4.74+2.00=6.74\).

A numerical test followed the whole photon-number distribution for \(N=16\) through the coupler and the amplifier. It gave an output mean of 1158.0 photons and a variance of \(3.23\times10^5\), of which \(2.22\times10^4\) was also present with no input. The signal-dependent remainder gave a noise figure of 6.742 dB, in agreement with the formula.

## Comparison of estimate and solution

The estimate exceeds the solution by

\[
\frac{2n}{T}-\frac{1+2n(G-1)}{GT}=\frac{2n-1}{GT}=\frac{2}{63.1}=0.032,
\]

which is 0.7% of the solution, or 0.03 dB. Two omissions partly compensate. Replacing \(G-1\) by \(G\) overstates the beat noise and contributes \(2n\) to the numerator \(2n-1\); neglecting shot noise contributes \(-1\).

The estimate fails at low gain. Writing

\[
F_{\rm amp}=2n-\frac{2n-1}{G}
\]

shows that, at fixed \(n\), the amplifier's noise factor rises from 1 at \(G=1\) towards \(2n\). At \(G=1\) the total is \(1/T\), the coupler's own value, whereas the estimate would still give \(2n/T\).

The other limit is the smallest spontaneous-emission factor, \(n=1\). With \(G=100\) the amplifier alone then has 2.99 dB, and 4.99 dB with the coupler. Of the 6.74 dB in the problem, 2.99 dB thus belongs to an amplifier of this kind even with \(b=0\), 1.75 dB comes from \(n\) being 1.5, and 2.00 dB from the coupler.

If the stated gain of 100 were measured from before the coupler, the internal gain would be \(100/0.631=158.5\). The formula then gives 6.75 dB, so this ambiguity hardly matters here.

## The same loss behind the amplifier

Suppose the 2 dB loss follows the amplifier, with the internal gain held at 100. For a given number \(m\) of arriving photons, the transmitted number has mean \(Tm\) and variance \(T(1-T)m\). Averaging over \(m\) turns a mean \(M\) and variance \(V\) into \(TM\) and \(T^2V+T(1-T)M\). The signal is now \(GN\) before the loss, with signal-dependent variance \(GN(1+2A)\). After the loss this variance is

\[
T^2GN(1+2A)+T(1-T)GN=TGN(1+2AT),
\]

so that

\[
F=N\,\frac{TGN(1+2AT)}{(TGN)^2}=\frac{1+2AT}{GT}
=F_{\rm amp}+\frac{1}{G}\left(\frac1T-1\right).
\]

The added term is \(0.585/100\approx0.006\). The noise figure is 4.75 dB, a penalty of less than 0.01 dB instead of 2 dB. Loss in front weakens the signal but not the emission added later. Loss behind weakens both, and the dominant beat noise keeps its ratio to the signal. For a bright signal and high, unsaturated gain, an unavoidable loss therefore costs far less noise behind the amplifier than in front of it.

## What a real device changes

The example lies in the regime of an InGaAsP semiconductor amplifier near 1550 nm. The following values are rough: input power \(-20\) dBm before the coupler, length 1 mm, waveguide loss 5 cm\(^{-1}\), saturation power 10 mW, facet reflectivity \(10^{-4}\). The net gain coefficient is \(\ln(100)/(0.1\ \mathrm{cm})=46\) cm\(^{-1}\). Each correction below is taken alone, with \(G=100\) held fixed.

**Waveguide loss.** If 1.5 describes the gain material only, its gain coefficient must be \(46.05+5=51.05\) cm\(^{-1}\) to leave the same net gain. The emission rate is \(a=1.5\times51.05\) cm\(^{-1}\), and division by the net gain gives an effective \(n=1.66\). The noise figure rises by 0.45 dB to about 7.2 dB. Among the increases calculated here, this is the largest for the filtered device. It depends strongly on the assumed loss: 20 cm\(^{-1}\) would give \(n=2.15\) and a rise of 1.56 dB. A longer amplifier with a smaller gain coefficient and the same loss coefficient suffers more, since \(n\) is multiplied by one plus the ratio of loss to net gain.

**Temperature.** Let \(D\) be the quasi-Fermi-level separation minus the photon energy, and \(\Theta\) the temperature. With Fermi occupations \(f_2\) and \(f_1\) of the upper and lower states, the ratio of emission to absorption is

\[
\frac ab=\frac{f_2(1-f_1)}{f_1(1-f_2)}=e^{D/k\Theta},\qquad
n=\frac{1}{1-e^{-D/k\Theta}} .
\]

Here absorption in the gain material is the sole loss. At 300 K, \(n=1.5\) requires \(D=k\Theta\ln3=28.4\) meV. At 350 K with the same \(D\) and the same \(G\), \(n\) is 1.64 and the noise figure is 0.38 dB higher. This isolates the thermal factor in \(n\) and does not predict how a given device responds to heating. There the occupations and the band gap change too, and with them the gain. Restoring \(G\) through the current changes \(D\), so the actual shift can be smaller or larger.

**Signal-independent noise.** A detector sees many modes. In a time \(t\) much longer than \(1/B\), an optical bandwidth \(B\) contains \(Bt\) modes per polarization, each adding \(A(A+1)\) to the variance. For two polarizations with equal gain and an output signal flux \(\Phi\), the ratio to the noise already counted is

\[
r=\frac{2B\,A(A+1)}{\Phi(1+2A)} .
\]

The output signal is 0.631 mW, or \(\Phi=4.92\times10^{15}\) s\(^{-1}\). A 0.8 nm filter has \(B=99.8\) GHz, which gives \(r=0.003\) and a shift of 0.013 dB. Without a filter, emission spread evenly over 40 nm raises the noise figure by 0.61 dB, more than the waveguide loss does. Neglecting this term therefore relies on the filter.

**Facet reflection.** As many photons \(A\) are emitted backward as forward. A fraction \(R\) is reflected at the input facet and amplified by \(G\), so \(A\) is multiplied by \(1+RG=1.01\). Further round trips multiply the signal and the emission at the signal frequency alike. The shift on resonance, including the signal reflected at the input, is 0.04 dB.

**Saturation.** The output power is 6% of the saturation power. In a model whose gain is linear in carrier density, the lower gain near the output goes with a larger local \(n\), and the noise figure rises by 0.004 dB if the signal alone saturates the gain and \(G\) is restored by making the amplifier 1.4% longer. If instead the length stays at 1 mm and \(G\) is restored through the current, the unsaturated gain coefficient is 1.4% higher, \(n\) near the input falls to 1.493, and the noise figure drops by 0.015 dB. Amplified spontaneous emission saturates it as well. The part travelling backward is strongest at the input end, where a larger \(n\) does most harm, so it moves the shift upward; either way the magnitude stays well below 0.1 dB for these values. The response of the carriers to intensity fluctuations is left out, so none of these figures describes noise at frequencies that the carriers can follow. There a relative intensity fluctuation arising near the input is divided by about 1.063, one plus the ratio of output to saturation power, and the output variance falls by about 0.5 dB. Slow modulation of the signal is compressed by the same factor.

The numerical output lists the shifts of 0.45, 0.38, 0.013, 0.61, 0.04 and 0.004 dB. The second decimal of 6.74 dB belongs to the idealized model; for a device of this kind, waveguide loss and temperature can already change the first.

## Computed values

```
spontaneous-emission factor n: 1.50
internal gain G: 100 (ratio)
internal gain: 20.0 dB
input coupling loss: 2.0 dB
coupler transmission T: 0.6310
emitted photons per mode A: 148.5
amplifier noise factor: 2.9800
amplifier noise figure: 4.742 dB
total noise factor: 4.7230
TOTAL NOISE FIGURE: 6.742 dB
total from photon distributions: 6.742 dB
test input before coupler: 16 photons
test output mean: 1158.0 photons
test output variance: 3.231e+05 photons^2
test variance without signal: 2.22e+04 photons^2
high-gain form 2n/T: 6.771 dB
total for n = 1: 4.989 dB
amplifier alone for n = 1: 2.989 dB
total if gain 100 includes input loss: 6.753 dB
internal gain in that case: 158.5 (ratio)
same loss behind amplifier, total: 4.751 dB
penalty of loss behind: 0.0085 dB
wavelength: 1550 nm
input power before coupler: -20.0 dBm
output signal power: 0.631 mW
output photon flux: 4.923e+15 1/s
filter width: 0.8 nm
filter bandwidth: 99.8 GHz
shift, background noise, filtered: 0.0131 dB
emission band without filter: 40 nm
shift, background noise, unfiltered: 0.611 dB
amplifier length: 1.0 mm
net gain coefficient: 46.05 1/cm
waveguide loss: 5.0 1/cm
effective n with waveguide loss: 1.663
shift, waveguide loss: 0.446 dB
facet reflectivity: 1.0e-04
shift, facet reflection on resonance: 0.0432 dB
saturation power: 10.0 mW
output power / saturation power: 0.0631
shift, saturation: 0.0042 dB
quasi-Fermi excess D at 300 K: 28.40 meV
n at 350 K with the same D: 1.639
shift, 300 K to 350 K: 0.384 dB
```
